# Neutron magnetic form factor and a crystal-field line of Sm³⁺: test program

```python
# Magnetic neutron form factor of Sm3+ (4f^5, 6H5/2); LS coupling, g_s = 2, hbar = 1.
# Definition: Mperp(Q) = sum_i exp(iQ.r_i)[2 q x (s_i x q) + (2i/Q) p_i x q], q = Q/|Q|.
# Claims: direction average = (2/3)[<j0>(L+2S) + <j2>(L-T)], T = sum[s - 3 rhat(rhat.s)];
# rank-1 part = g F (J - q q.J), F = <j0> + C2 <j2>, C2 = (2-g-tau)/g where T -> tau J;
# the dipole form drops T: C2 = 2/g - 1.  F rises from Q = 0 iff C2 > 5/2.
# <jk>(Q) = int u^2 jk(Qr) dr, u = 4f radial function (non-relativistic spherical LDA).
# Atomic units inside; Q printed in 1/Angstrom.
import numpy as np, sympy as sp
from fractions import Fraction as Fr
from itertools import combinations
from scipy.linalg import eigh
from scipy.sparse import csr_matrix
from scipy.special import spherical_jn as jn, gamma
from scipy.integrate import cumulative_trapezoid as cumtr
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants as pc
from numpy.polynomial.chebyshev import chebvander
from pyscf.dft import libxc

bohr = pc['Bohr radius'][0]*1e10
# ---------- radial LDA for Sm3+ in even-tempered Gaussians ----------
Z = 62
x = np.linspace(np.log(1e-7), np.log(30.0), 4000); h = x[1]-x[0]; r = np.exp(x); w = r*h
bas = []
for l, (beta, nb) in enumerate([(2.0, 29), (1.9, 23), (1.8, 20), (1.7, 19)]):
    a = 0.04*beta**np.arange(nb)
    chi = np.sqrt(2*(2*a)**(l+1.5)/gamma(l+1.5))[:, None]*r**(l+1)*np.exp(-a[:, None]*r**2)
    ovl = (2*np.sqrt(np.outer(a, a))/np.add.outer(a, a))**(l+1.5)
    kin = (2*l+3)*np.outer(a, a)/np.add.outer(a, a)*ovl
    bas.append((a, chi, ovl, kin))
def solve(l, V):
    a, chi, ovl, kin = bas[l]
    return eigh(kin + (chi*(V*w)) @ chi.T, ovl)
assert abs(solve(0, -Z/r)[0][0]/(-Z**2/2)-1) < 1e-4          # hydrogenic 1s
e, c = solve(3, -20/r)                                        # hydrogenic 4f
assert abs(e[0]/(-400/32)-1) < 1e-4
assert abs(np.sum(w*r**2*(c[:, 0] @ bas[3][1])**2)/(360/400)-1) < 1e-3
occ = [[2]*5, [6]*4, [10]*2, [5]]
Vs = 59*(1-1/(1+0.53625*r/(0.8853*Z**(-1/3)))**2)/r
for it in range(600):
    n = np.zeros_like(r); Ekin = 0.0
    for l in range(4):
        e, c = solve(l, Vs-Z/r)
        for k, o in enumerate(occ[l]):
            n += o*(c[:, k] @ bas[l][1])**2
            Ekin += o*c[:, k] @ bas[l][3] @ c[:, k]
    outer = cumtr(n, dx=h, initial=0)
    VH = cumtr(n*r, dx=h, initial=0)/r + outer[-1]-outer
    exc, vxc = libxc.eval_xc('LDA,VWN', n/(4*np.pi*r**2))[:2]
    vxc = np.asarray(vxc[0]).ravel()
    res = np.sqrt(np.sum(w*n*(VH+vxc-Vs)**2))
    if res < 1e-6:
        break
    Vs += 0.2*(VH+vxc-Vs)
assert res < 1e-6
virial = (2*Ekin + np.sum(w*n*(-Z/r+VH/2+3*(vxc-exc))))/Ekin
assert abs(virial) < 2e-4 and abs(np.sum(w*n)-59) < 1e-6
e4f, c4f = e[0], c[:, 0]
u = c4f @ bas[3][1]
du = c4f @ (bas[3][1]*(4/r-2*bas[3][0][:, None]*r))
sel = np.where((r > 1e-3) & (r < 20))[0][::2]
rs, ws, u, du = r[sel], 2*w[sel], u[sel], du[sel]
assert abs(np.sum(ws*u*u)-1) < 1e-8
r2 = np.sum(ws*u*u*rs**2)*bohr**2
jb = lambda k, Q: np.sum(ws*u*u*jn(k, Q*bohr*rs))
ff = lambda C, Q: jb(0, Q)+float(C)*jb(2, Q)

# ---------- angular grids and direction-average identities ----------
def sphere(nt):
    ct, wt = np.polynomial.legendre.leggauss(nt)
    ph = (np.arange(2*nt)+0.5)*np.pi/nt
    C, F = np.meshgrid(ct, ph, indexing='ij'); S = np.sqrt(1-C**2)
    return np.array([S*np.cos(F), S*np.sin(F), C]).reshape(3, -1), np.repeat(wt, 2*nt)*np.pi/nt
rh, wr = sphere(20)
qh, wq = sphere(9); wq = wq/(4*np.pi)
v = np.array([0.36, -0.48, 0.8]); xx = 2.3; I3 = np.eye(3)
pw = np.exp(1j*xx*v @ rh)*wr/(4*np.pi)
assert abs(pw.sum()-jn(0, xx)) < 1e-12 and np.abs(rh @ pw-1j*jn(1, xx)*v).max() < 1e-12
assert np.abs((rh*pw) @ rh.T-I3*pw.sum()/3+jn(2, xx)*(np.outer(v, v)-I3/3)).max() < 1e-12
assert abs(jn(1, xx)/xx-(jn(0, xx)+jn(2, xx))/3) < 1e-13

# ---------- f orbitals (solid harmonics, m = 3..-3) and one-electron matrices ----------
X, Y, W = sp.symbols('X Y W'); up, dn = X+sp.I*Y, X-sp.I*Y; sq = sp.sqrt; pi = sp.pi
k3, k2, k1 = sq(35/pi)/8, sq(105/(2*pi))/4, sq(21/pi)/8*(4*W**2-X**2-Y**2)
pol = [-k3*up**3, k2*up**2*W, -k1*up, sq(7/pi)/4*W*(2*W**2-3*X**2-3*Y**2),
       k1*dn, k2*dn**2*W, k3*dn**3]
ev = lambda f: sp.lambdify((X, Y, W), f, 'numpy')(*rh)+0j*rh[0]
P = np.array([ev(f) for f in pol])
dP = np.array([[ev(sp.diff(f, s_)) for f in pol] for s_ in (X, Y, W)])
PP = np.einsum('mw,nw,w->mnw', P.conj(), P, wr)
PdP = np.einsum('mw,cnw,w->cmnw', P.conj(), dP, wr)
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k] = 1; eps[i, k, j] = -1
ms = 3-np.arange(7)
lp = np.diag(np.sqrt(12.0-ms[1:]*(ms[1:]+1)), 1); lz = np.diag(ms*1.0)
spl = np.array([[0., 1], [0, 0]]); sz = np.diag([.5, -.5])
cart = lambda p, z: np.array([(p+p.T)/2, (p-p.T)/2j, z])
lv, sv = cart(lp, lz), cart(spl, sz)
assert np.abs(PP.sum(-1)-np.eye(7)).max() < 1e-12
assert np.abs(-1j*np.einsum('ijk,jw,kmnw->imn', eps, rh, PdP)-lv).max() < 1e-12
rr = np.einsum('aw,bw,mnw->abmn', rh, rh, PP)
l1 = np.array([np.kron(m_, np.eye(2)) for m_ in lv])
s1 = np.array([np.kron(np.eye(7), m_) for m_ in sv])
t1 = np.array([s1[a]-3*sum(np.kron(rr[a, b], sv[b]) for b in range(3)) for a in range(3)])

# ---------- ground multiplet from determinants; D[a,b,p,q] = <a|c+_p c_q|b> ----------
def multiplet(ne):
    dets = [sum(1 << p for p in cmb) for cmb in combinations(range(14), ne)]
    idx = {d: i for i, d in enumerate(dets)}; ent = []
    for col, d in enumerate(dets):
        for q in range(14):
            if d >> q & 1:
                d1 = d ^ (1 << q); n1 = (d & ((1 << q)-1)).bit_count()
                for p in range(14):
                    if not d1 >> p & 1:
                        n2 = n1+(d1 & ((1 << p)-1)).bit_count()
                        ent.append((idx[d1 | (1 << p)], col, 1-2*(n2 & 1), 14*p+q))
    row, col, sg, pq = np.array(ent).T; N = len(dets)
    def big(o):
        val = sg*o.ravel()[pq]; k = val != 0
        return csr_matrix((val[k], (row[k], col[k])), shape=(N, N))
    Lp, Lz = big(np.kron(lp, np.eye(2))), big(np.kron(lz, np.eye(2)))
    Sp, Sz = big(np.kron(np.eye(7), spl)), big(np.kron(np.eye(7), sz))
    cas = lambda p, z: p.T @ p+z @ z+z
    L2, S2, J2 = cas(Lp, Lz), cas(Sp, Sz), cas(Lp+Sp, Lz+Sz)
    M0 = (ne % 2)/2
    sec = np.where(np.abs((Lz+Sz).diagonal()-M0) < 1e-9)[0]
    H = (-100*S2-L2+0.1*J2).tocsr()[sec][:, sec].toarray()   # max S, max L, min J
    vec = np.zeros(N); vec[sec] = eigh(H)[1][:, 0]
    qn = [Fr(round(np.sqrt(1+4*vec @ (O @ vec))-1), 2) for O in (L2, S2, J2)]
    for _ in range(int(qn[2]-Fr(ne % 2, 2))):
        vec = (Lp+Sp) @ vec; vec /= np.linalg.norm(vec)
    V = [vec]
    for _ in range(int(2*qn[2])):
        vec = (Lp+Sp).T @ vec; vec = vec/np.linalg.norm(vec); V.append(vec)
    D = np.array([[np.bincount(pq, sg*A[row]*B[col], 196) for B in V] for A in V])
    return qn, D.reshape(len(V), len(V), 14, 14)
lande = lambda L, S, J: 1+(J*(J+1)+S*(S+1)-L*(L+1))/(2*J*(J+1))
def tau_formula(ne, L, S, J):
    g = lande(L, S, J); lam = (J*(J+1)-L*(L+1)-S*(S+1))/2
    kap = sum(Fr(2*(12-3*m*m), 135) for m in range(3, 3-ne, -1))*3/(L*(2*L-1))
    return -3*kap/ne*(lam*(2-g)-L*(L+1)*(g-1)/3), kap, lam
Qg = np.arange(0, 25.01, 0.1)
j0g = np.array([jb(0, Q) for Q in Qg]); j2g = np.array([jb(2, Q) for Q in Qg])
print("ion: L S J g tau C2_dipole C2_full (dimensionless)")
for ne, name in enumerate(['Ce3+', 'Pr3+', 'Nd3+', 'Pm3+', 'Sm3+'], 1):
    (L, S, J), D = multiplet(ne)
    Lm, Sm, Tm = [np.einsum('cpq,abpq->cab', o, D) for o in (l1, s1, t1)]
    Jm = Lm+Sm; g = lande(L, S, J); tau, kap, lam = tau_formula(ne, L, S, J)
    assert np.abs(Lm-float(2-g)*Jm).max() < 1e-9 and np.abs(Sm-float(g-1)*Jm).max() < 1e-9
    assert np.abs(Tm-float(tau)*Jm).max() < 1e-9
    Cd, Cf = 2/g-1, (2-g-tau)/g
    for C in (Cd, Cf):
        assert (np.argmax(np.abs(j0g+float(C)*j2g)) > 0) == (name == 'Sm3+') == (C > Fr(5, 2))
    print(f"{name}: {L} {S} {J} {g} {tau} {Cd}={float(Cd):.4f} {Cf}={float(Cf):.4f}")
gf = float(g)
Cpar = 2/lande(L, S, L+S)-1                      # control: spin parallel to orbit
assert np.argmax(np.abs(j0g+float(Cpar)*j2g)) == 0
for C in (0.0, 1.0, 2.45, 2.55, float(Cd), float(Cf)):   # small-Q curvature, threshold
    num = (ff(C, 0.02)-1)/0.02**2
    assert abs(num-r2*(C/15-1/6)) < 2e-5 and (num > 0) == (C > 2.5)

# ---------- Mperp from its definition by 3D quadrature, inside the multiplet ----------
D6 = D.reshape(6, 6, 7, 2, 7, 2)
Dorb = np.einsum('abmsns->abmn', D6); Dsp = np.einsum('cst,abmsnt->cabmn', sv, D6)
nw = len(wr)
Fs = (Dsp.reshape(108, 49) @ PP.reshape(49, nw))
Fa = (rh[:, None, :]*(Dorb.reshape(36, 49) @ PP.reshape(49, nw))[None]).reshape(108, nw)
Fb = np.array([Dorb.reshape(36, 49) @ PdP[c_].reshape(49, nw) for c_ in range(3)]).reshape(108, nw)
deg = 50; nodes = np.cos(np.pi*(np.arange(deg+1)+0.5)/(deg+1))
Vinv = np.linalg.inv(chebvander(nodes, deg)); Vmu = chebvander((rh.T @ qh).ravel(), deg)
radw = np.array([u*u, u*du-4*u*u/rs, u*u/rs]).T*ws[:, None]
def Mperp(QA):
    Q = QA*bohr
    cf = Vinv @ (np.exp(1j*Q*np.outer(nodes, rs)) @ radw)  # radial integrals vs q.rhat
    G = Vmu @ np.hstack([cf.real, cf.imag]); G = (G[:, :3]+1j*G[:, 3:]).T.reshape(3, nw, -1)
    Sq = (Fs @ G[0]).reshape(3, 6, 6, -1)
    Pq = -1j*(Fa @ G[1]+Fb @ G[2]).reshape(3, 6, 6, -1)
    return 2*perp(Sq)+2j/Q*np.einsum('ijk,jabd,kd->iabd', eps, Pq, qh)
perp = lambda A: A-qh[:, None, None, :]*np.einsum('cd,cabd->abd', qh, A)[None]
Jperp = perp(Jm[..., None]*np.ones(qh.shape[1]))
assert np.abs(Mperp(0.02)-gf*Jperp).max() < 1e-3          # Q -> 0 gives (L+2S)_perp
Jz = Jm[2].real; Jp = (Jm[0]+1j*Jm[1]).real; XJ = 35/4; I6 = np.eye(6); mp = np.linalg.matrix_power
O4 = 35*mp(Jz, 4)-(30*XJ-25)*Jz @ Jz+(3*XJ**2-6*XJ)*I6+2.5*(mp(Jp, 4)+mp(Jp.T, 4))
ecf, vcf = np.linalg.eigh(O4); V7, V8 = vcf[:, :2], vcf[:, 2:]
assert np.ptp(ecf[:2]) < 1e-7 and np.ptp(ecf[2:]) < 1e-7 and ecf[2]-ecf[1] > 1
SJ = sum(np.sum(np.abs(V8.T @ Jm[c_] @ V7)**2) for c_ in range(3))/2
assert abs(SJ-20/3) < 1e-9
powder = lambda M: np.sum(np.abs(np.einsum('af,cabd,bi->cfid', V8, M, V7, optimize=True))**2*wq)/2
pref = abs(pc['neutron mag. mom. to nuclear magneton ratio'][0])*pc['classical electron radius'][0]/2
mb = pref**2/1e-31
rows = []
for QA in (1.0, 2.0, 4.0, 6.0, 8.0):
    M = Mperp(QA); a0_, a2_ = jb(0, QA), jb(2, QA); F = ff(Cf, QA)
    assert np.abs(M @ wq-2/3*(a0_*(Lm+2*Sm)+a2_*(Lm-Tm))).max() < 1e-5
    resp = np.einsum('eba,cabd->ced', Jm, M)/np.trace(Jz @ Jz)/gf   # weakly polarised ion
    assert np.abs(resp-F*(I3[:, :, None]-qh[:, None]*qh[None])).max() < 1e-5
    assert abs(1.5*(resp[2, 2] @ wq).real-ff(Cd, QA)) > 0.5*a2_   # T term is really there
    I1 = 2/3*gf**2*F**2*SJ; Iall = powder(M)
    assert abs(Iall-I1-powder(M-gf*F*Jperp)) < 1e-5              # no rank interference
    rows.append((QA, mb*2/3*gf**2*ff(Cd, QA)**2*SJ, mb*I1, mb*Iall))

# ---------- output ----------
print(f"Sm3+: kappa = {kap}, lambda = {lam}; control J = {L+S}: g = {lande(L,S,L+S)}, C2 = {Cpar}")
print(f"<Lz> = {Lm[2,0,0].real:.4f}, 2<Sz> = {2*Sm[2,0,0].real:.4f}, <Tz> = {Tm[2,0,0].real:.4f}, gJ = {gf*2.5:.4f} (M = J)")
print(f"LDA: e_4f = {e4f:.4f} hartree, virial residual/T = {virial:.1e}")
print(f"<r^2>_4f = {r2:.4f} A^2 (= {r2/bohr**2:.4f} bohr^2)")
print(f"Q^2 coefficients (A^2): spin {-r2/6:.4f}, orbital {-r2/10:.4f}, "
      f"f {r2*(float(Cd)/15-1/6):.4f}, F {r2*(float(Cf)/15-1/6):.4f}")
print("Q(1/A)  <j0>  <j2>  f_dipole  F_full  spin(muB)  orbital(muB)")
for Q in (0, 1, 2, 3, 4, 5, 6, 8, 10, 12):
    a0_, a2_ = jb(0, Q), jb(2, Q)
    print(f"{Q:4.1f} {a0_:.4f} {a2_:.4f} {ff(Cd,Q):.4f} {ff(Cf,Q):.4f} "
          f"{2*Sm[2,0,0].real*a0_:.4f} {Lm[2,0,0].real*(a0_+a2_):.4f}")
for lab, C in (("dipole f", Cd), ("full rank-1 F", Cf)):
    Q0 = Qg[np.argmax(np.abs(j0g+float(C)*j2g))]
    o = minimize_scalar(lambda Q: -ff(C, Q), bounds=(Q0-0.2, Q0+0.2), method='bounded')
    assert -o.fun > 1 and abs(j0g[-1]+float(C)*j2g[-1]) < 1
    print(f"peak of {lab}: Q = {o.x:.3f} 1/A, height = {-o.fun:.4f}, squared = {o.fun**2:.4f}, "
          f"<j0> = {jb(0,o.x):.4f}, <j2> = {jb(2,o.x):.4f}")
print(f"gamma r0/2 = {pref*1e15:.4f} fm, squared = {mb:.3f} mb")
print(f"O40+5 O44 eigenvalues: {ecf[0]:.1f} (x2), {ecf[2]:.1f} (x4); (1/2)sum|<G8|J|G7>|^2 = {SJ:.4f}")
print(f"G7->G8 powder intensity at Q = 0: {mb*2/3*gf**2*SJ:.2f} mb/sr")
print("Q(1/A)  I_dipole  I_rank1  I_all ranks (mb/sr)")
for rw in rows:
    print("{:4.1f} {:.2f} {:.2f} {:.2f}".format(*rw))
Qs = np.arange(1.0, 12.01, 0.5); Is = np.array([powder(Mperp(Q)) for Q in Qs])
Q0 = Qs[np.argmax(Is)]
o = minimize_scalar(lambda Q: -powder(Mperp(Q)), bounds=(Q0-0.5, Q0+0.5), method='bounded',
                    options={'xatol': 2e-3})
assert -o.fun > 2/3*gf**2*SJ and -o.fun > Is[-1]
print(f"peak of all-rank intensity: Q = {o.x:.2f} 1/A, I = {-mb*o.fun:.2f} mb/sr")
print("finished without a failed check")
```

Output:

```
ion: L S J g tau C2_dipole C2_full (dimensionless)
Ce3+: 3 1/2 5/2 6/7 -8/35 4/3=1.3333 8/5=1.6000
Pr3+: 5 1 4 4/5 -26/225 3/2=1.5000 74/45=1.6444
Nd3+: 6 3/2 9/2 8/11 -14/363 7/4=1.7500 119/66=1.8030
Pm3+: 6 2 4 3/5 7/165 7/3=2.3333 224/99=2.2626
Sm3+: 5 5/2 5/2 2/7 52/315 6=6.0000 244/45=5.4222
Sm3+: kappa = 2/135, lambda = -15; control J = 15/2: g = 4/3, C2 = 1/2
<Lz> = 4.2857, 2<Sz> = -3.5714, <Tz> = 0.4127, gJ = 0.7143 (M = J)
LDA: e_4f = -1.3462 hartree, virial residual/T = -7.5e-07
<r^2>_4f = 0.2669 A^2 (= 0.9531 bohr^2)
Q^2 coefficients (A^2): spin -0.0445, orbital -0.0267, f 0.0623, F 0.0520
Q(1/A)  <j0>  <j2>  f_dipole  F_full  spin(muB)  orbital(muB)
 0.0 1.0000 0.0000 1.0000 1.0000 -3.5714 4.2857
 1.0 0.9569 0.0170 1.0589 1.0491 -3.4176 4.1739
 2.0 0.8426 0.0597 1.2005 1.1661 -3.0094 3.8669
 3.0 0.6910 0.1101 1.3513 1.2877 -2.4678 3.4330
 4.0 0.5346 0.1529 1.4521 1.3638 -1.9093 2.9465
 5.0 0.3941 0.1811 1.4808 1.3761 -1.4074 2.4651
 6.0 0.2780 0.1941 1.4424 1.3303 -0.9927 2.0230
 8.0 0.1193 0.1860 1.2354 1.1279 -0.4259 1.3083
10.0 0.0354 0.1547 0.9638 0.8744 -0.1265 0.8149
12.0 -0.0032 0.1183 0.7069 0.6386 0.0113 0.4937
peak of dipole f: Q = 4.895 1/A, height = 1.4811, squared = 2.1938, <j0> = 0.4078, <j2> = 0.1789
peak of full rank-1 F: Q = 4.689 1/A, height = 1.3791, squared = 1.9019, <j0> = 0.4354, <j2> = 0.1740
gamma r0/2 = 2.6954 fm, squared = 72.653 mb
O40+5 O44 eigenvalues: -240.0 (x2), 120.0 (x4); (1/2)sum|<G8|J|G7>|^2 = 6.6667
G7->G8 powder intensity at Q = 0: 26.36 mb/sr
Q(1/A)  I_dipole  I_rank1  I_all ranks (mb/sr)
 1.0 29.56 29.01 29.01
 2.0 37.99 35.84 35.85
 4.0 55.58 49.03 49.09
 6.0 54.84 46.65 46.78
 8.0 40.23 33.53 33.69
peak of all-rank intensity: Q = 4.70 1/A, I = 50.22 mb/sr
finished without a failed check
```
